Facet Reflectivity for 1 dB Gain Ripple in an Optical Amplifier

**Question**

I have a semiconductor optical amplifier with a single-pass gain of 25 dB. Both facets have the same antireflection coating, and the gain ripple caused by the leftover reflections must stay at 1 dB. What facet reflectivity do I need?

I know the chip acts as a Fabry-Perot cavity, but I get stuck on the factors. The field grows by √G in one pass, so should √G, G or G² go with the reflectivity? Is R for one facet or for the pair? And does it matter whether the 25 dB is measured in the chip or between the fibres?

**Answer**

The combination that matters is GR: the power gain of one pass times the power reflectivity of one facet. To see why, follow the field around the cavity.

**Definitions**

Let G be the power gain from just inside the input facet to just inside the output facet, with the amplifier running as it will be used. Coupling losses at the fibres are not part of G. Let R be the power reflectivity of each facet. I take 1 dB of ripple to mean the difference between the highest and lowest transmitted gain as the wavelength moves through one fringe, so it is a peak-to-trough figure.

Assume one guided mode, one polarization, facets that do not absorb, and a signal too weak to change the gain. Over one fringe, G and R are treated as constant.

**The field after many round trips**

Use field amplitudes whose squared magnitude is power. Then:

- crossing a facet multiplies the amplitude by √(1 − R);
- reflection at a facet multiplies it by √R;
- one pass through the chip multiplies it by √G e^{iφ}.

Any phase shifts on transmission or reflection are constant over a fringe. Those on transmission drop out of the power, and those on reflection can be absorbed into φ.

The part of the light that goes straight through has amplitude

E₀ = (1 − R) √G e^{iφ} E_in,

because it crosses two facets. The next part makes one extra round trip before leaving. That trip contains two reflections and two passes, so it multiplies the amplitude by

√R · √R · √G e^{iφ} · √G e^{iφ} = GR e^{2iφ}.

This settles the first two questions. Each pass contributes √G and there are two passes, giving G. Each facet contributes √R and there are two facets, giving R.

Every further round trip brings the same factor, so the output is a geometric series:

E_out = E₀ [1 + GR e^{2iφ} + (GR e^{2iφ})² + …]

E_out = E₀ / (1 − GR e^{2iφ}).

The series converges if GR < 1. At GR = 1 the gain makes up for the reflection loss on each round trip, which is the lasing threshold. The amplifier must stay below it.

**From field to ripple**

Write x = GR. The squared magnitude of the denominator is

|1 − x e^{2iφ}|² = 1 − 2x cos 2φ + x².

With cos 2φ = 1 − 2 sin²φ this becomes

1 − 2x + x² + 4x sin²φ = (1 − x)² + 4x sin²φ.

The transmitted power gain is therefore

G_FP = (1 − R)² G / [(1 − GR)² + 4GR sin²φ].

It is largest when sin²φ = 0, where successive round trips add in phase. It is smallest when sin²φ = 1, where the denominator is (1 − x)² + 4x = (1 + x)². Hence

G_max = (1 − R)² G / (1 − GR)²

G_min = (1 − R)² G / (1 + GR)².

The common factor cancels in the ratio:

ρ = G_max / G_min = [(1 + GR)/(1 − GR)]².

**Solving for R**

Since 0 < x < 1, the quantity in square brackets is positive, and we take the positive square root:

√ρ = (1 + x)/(1 − x)

√ρ − x√ρ = 1 + x

x = (√ρ − 1)/(√ρ + 1).

The negative root would give the inverse of this fraction, which exceeds 1 and lies beyond threshold.

A ripple of Δ decibels means ρ = 10^(Δ/10). For Δ = 1,

ρ = 1.258925 and √ρ = 1.122018,

GR = 0.122018 / 2.122018 = 0.057501.

The gain is also a power ratio:

G = 10^(25/10) = 316.23.

So the reflectivity of each facet must be

R = 0.057501 / 316.23 = 1.818 × 10⁻⁴,

or about 0.00018, which is −37.4 dB. A lower reflectivity gives less ripple.

Substituting back, the peak lies 0.513 dB above the single-pass gain and the trough 0.487 dB below it. They differ by 1.000 dB, as required. The peak is slightly farther away because 1/(1 − x)² departs from 1 by a larger factor than 1/(1 + x)² does.

I also checked this without the round-trip series. Take a uniform slab with 25 dB of gain, 10 mm long, in vacuum, near 1550 nm. Matching the field and its derivative at both faces gives the transmission directly. Adjusting the slab's index until the computed ripple is 1 dB gives a face reflectivity of 1.8184 × 10⁻⁴, against 1.8183 × 10⁻⁴ from the formula.

**How the answer scales**

The solution can be put in a form that shows its limits. Since √ρ = e^{(ln ρ)/2}, multiply the numerator and denominator of x by e^{−(ln ρ)/4}:

x = [e^{(ln ρ)/4} − e^{−(ln ρ)/4}] / [e^{(ln ρ)/4} + e^{−(ln ρ)/4}] = tanh[(ln ρ)/4].

With ln ρ = Δ ln 10 / 10,

R = tanh(Δ ln 10 / 40) / G.

For a fixed ripple, R is inversely proportional to G: 10 dB more gain requires 10 dB less reflectivity. For small ripple, tanh u ≈ u, so

R ≈ 0.0576 Δ / G, with Δ in dB.

At 1 dB this is less than 0.2% above the full result. For very large ripple, tanh tends to 1 and GR approaches threshold.

If your specification says ±1 dB, the peak-to-trough ripple is 2 dB and the allowed reflectivity is 3.62 × 10⁻⁴. That is slightly less than twice the first answer, because tanh rises less than linearly.

The place where the gain is measured matters more. Suppose 25 dB is the fibre-to-fibre gain and each fibre joint loses 3 dB. The chip must then supply 25 + 3 + 3 = 31 dB, and the reflectivity must fall to 4.57 × 10⁻⁵, a quarter of the first answer. The coupling loss does not reduce the ripple, because light circulating between the facets never passes through the joints. This counts the facets only. Light reflected from beyond a joint, at a connector for instance, returns to the mode and adds to the facet reflection in amplitude. With G = 25 dB, R = 1.82 × 10⁻⁴ and 3 dB joints, a −40 dB reflection on each side can raise the ripple to about 1.9 dB, so such reflections must be suppressed as well.

**If the facets differ**

With reflectivities R₁ and R₂, the two reflections contribute √R₁ · √R₂, so R in the ripple formula becomes √(R₁R₂). Summing the round trips numerically with R₁ four times and R₂ one quarter of the required value again gives 1 dB.

This shows why coating one facet is a poor substitute for coating both. A bare facet with mode index 3.2 has, in the plane-wave estimate,

R_bare = [(3.2 − 1)/(3.2 + 1)]² = 0.274.

If one facet were left bare, the other would need

R₂ = (1.818 × 10⁻⁴)² / 0.274 ≈ 1.2 × 10⁻⁷.

With both facets bare, threshold comes at G = 1/0.274, or 5.62 dB, so a steady single-pass gain of 25 dB is out of reach. The ripple formula does not warn you of this. Putting in GR ≈ 87 returns an innocent-looking 0.2 dB, but the series behind it diverges. Check GR < 1 first.

**What this means for a real chip**

As a concrete case, take an InGaAsP/InP amplifier near 1550 nm, 1 mm long, with mode index 3.2, group index 3.6, a gain bandwidth of 40 nm and a saturation power of 10 mW. These are rough typical values, and 25 dB is a reasonable chip gain for such a device. Reflectivities of order 10⁻⁴ are demanding but achievable with good coatings. Tilting the waveguide relative to the facet helps, because the reflected light then couples poorly back into the guided mode. In that case R means the fraction returned to the mode. Real devices break the assumption of a single gain and reflectivity for all wavelengths and polarizations; the cases below estimate how much this matters.

First, the fringe spacing. The round-trip phase divided by 2π is m = 2nL/λ. Differentiating, and remembering that n depends on λ,

dm/dλ = −(2L/λ²)(n − λ dn/dλ) = −2n_g L/λ²,

where n_g is the group index. Neighbouring peaks differ by one in m, so

Δλ = λ²/(2n_g L) = (1550 nm)² / (2 × 3.6 × 10⁶ nm) = 0.334 nm.

There are thus more than a hundred fringes across the gain band, and the coating has to work for all of them.

*Coating.* Consider a single quarter-wave film between the semiconductor and air. Its two interfaces reflect with amplitudes

r_a = (n − n_f)/(n + n_f) and r_b = (n_f − 1)/(n_f + 1).

Light returning from the outer interface has crossed the film twice and is reversed in sign. The reflections cancel if r_a = r_b. Cross-multiplying gives n_f² = n, so n_f = √3.2 = 1.789.

Away from the design wavelength λ₀ the cancellation is incomplete. With δ = (π/2)(λ₀/λ), the sum over reflections inside the film gives

R = |(r_a + r_b e^{2iδ}) / (1 + r_a r_b e^{2iδ})|².

For plane waves and constant indices, R stays below 1.82 × 10⁻⁴ from 1528.7 to 1571.9 nm, a width of 43 nm. That just covers a 40 nm gain band centred at 1550 nm. The film thickness enters only through its ratio to the wavelength, so a 1% thickness error moves the coating band by about 16 nm and uncovers one side of the gain band. There is some relief at the edges: where the gain is 3 dB lower, twice the reflectivity is allowed. It is not enough to absorb a 1% error: with the parabolic gain curve used below, the worst ripple in the band is then 1.3 to 1.4 dB.

The film index is also tightly constrained. If the film remains a quarter wave thick at 1550 nm, its index must lie between 1.765 and 1.813. A guided mode contains a spread of propagation directions, so these plane-wave figures are a starting point for a coating design, not a final specification.

*Polarization.* Suppose the 25 dB applies to one polarization and the other has 1 dB more gain. With R unchanged, GR rises by a factor of 1.259 and the ripple becomes 1.26 dB. If both polarizations see the same facet reflectivity, keeping both within 1 dB means designing for the higher gain:

R = 1.818 × 10⁻⁴ / 1.259 = 1.44 × 10⁻⁴.

*Gain slope.* Model the gain in decibels as a parabola that is 3 dB down at 20 nm from its centre. At that edge, it changes by

3 × [(20.167)² − 20²]/20² = 0.050 dB

over half a fringe. With R unchanged, the ripple at that edge is only about 0.5 dB, because GR is halved there. The slope is a tenth of this, so successive peak-to-trough steps alternate between about 0.46 and 0.56 dB. These stay well inside the 1 dB limit, and near the gain peak the slope vanishes, so treating G as constant over a fringe is reasonable here.

**When the signal changes the gain**

A stronger signal uses up some of the gain, and it does so more at a fringe peak, where more power circulates. To estimate the effect, let P₊ and P₋ be the forward and backward powers, and ignore both the fine interference pattern between them and the internal loss of the waveguide. With internal loss, the material must supply more gain to give the same net 25 dB, and the compression is somewhat larger than found here. With unsaturated gain coefficient g₀,

dP₊/dz = gP₊, dP₋/dz = −gP₋,

g = g₀ / [1 + (P₊ + P₋)/P_sat].

The product C = P₊P₋ does not change with z, because the two growth terms cancel. Replacing P₋ by C/P₊ and separating variables gives

[1/P₊ + 1/P_sat + C/(P_sat P₊²)] dP₊ = g₀ dz.

Let P₀ be the forward power just inside the input. The other end values are P₊(L) = GP₀, P₋(L) = RGP₀ and P₋(0) = RG²P₀. Integrating the three terms along the chip,

ln G + (G − 1)P₀/P_sat + [P₋(0) − P₋(L)]/P_sat = ln G₀,

where G₀ is the unsaturated single-pass gain. The last bracket equals RG(G − 1)P₀, so

ln(G₀/G) = P₀ (G − 1)(1 + RG) / P_sat.

The entering power includes the light already circulating:

P₀ = (1 − R)P_in / (1 ∓ GR)²,

with the minus sign at a peak and the plus sign at a trough.

Take G₀ = 25 dB, P_in = 0.001 mW and the same R as before. Solving the two equations together gives a single-pass gain of 24.844 dB at the peak and 24.874 dB at the trough. Direct integration of the power equations confirms these solutions. The ripple falls from 1 dB to 0.938 dB.

Two contributions account for this. The average gain is about 0.14 dB lower, which reduces GR by about 3% and the ripple to about 0.97 dB. The peak also has 0.03 dB less single-pass gain than the trough, which removes roughly another 0.03 dB.

Changing the gain also changes the refractive index. If a change in ln G shifts the single-pass phase by α/2 times that change, the round-trip shift is α times it. For α = 5, the difference between peak and trough is 0.035 rad, about 0.6% of a full fringe. The fringes are slightly distorted, but tuning still takes the phase through both extremes.

**When 25 dB leaves out the amplifier's own emission**

Spontaneous emission is amplified too, and it can use up gain even without a signal. With two polarizations, inversion factor n_sp and optical bandwidth B, the power reaching each end is approximately

P_ASE = K(G − 1), K = 2n_sp hνB.

For n_sp = 2 and the 40 nm bandwidth, this is 0.81 mW, no longer negligible beside a saturation power of 10 mW.

To first order in power divided by P_sat, each direction reduces ln G by

(K/P_sat) ∫ g₀(e^{g₀z} − 1) dz = K(G − 1 − ln G)/P_sat,

with the integral taken over the chip. Adding the two directions gives a gain reduction of 0.69 dB. With R held fixed, the ripple would be 0.85 dB. Within this loss-free model and for a fixed inversion factor, the first-order estimate somewhat overstates the effect, because the reduced gain also produces less emission. Internal loss works the other way: the material gain must be higher for the same net gain, which increases both the emission and the compression. In a real chip the reduction can therefore exceed 0.69 dB.

Whether to apply this correction depends on what your 25 dB means. If it was measured in the chip under operating conditions, the reduction is already included and the required R remains 1.8 × 10⁻⁴. If it was calculated without spontaneous emission, the same R leaves some margin. The numerical output below lists the main computed values.

Computed results

```
Single-pass gain: 25.0 dB = ratio 316.23
Target ripple, peak to trough: 1.0 dB
Ripple as power ratio: 1.258925
Square root of that ratio: 1.122018
Product G*R: 0.057501
Required R (formula): 1.8183e-04 = -37.40 dB
Required R (wave equation): 1.8184e-04
Peak relative to single-pass gain: +0.513 dB
Trough relative to single-pass gain: -0.487 dB
R if ripple means +/-1 dB: 3.625e-04
Assumed coupling loss per fibre joint: 3.0 dB
R if 25 dB is fibre to fibre: 4.567e-05
Wavelength: 1550 nm; chip length: 1.0 mm
Mode index: 3.2; group index: 3.6
Fringe spacing: 0.334 nm
Bare-facet reflectivity: 0.274
Bare-chip gain at lasing threshold: 5.62 dB
Ideal quarter-wave film index: 1.789
Coating band: 1528.7 to 1571.9 nm
Coating band width: 43.3 nm
Film index range at 1550 nm: 1.765 to 1.813
Ripple with 1 dB more gain, same R: 1.260 dB
Gain width (3 dB, full): 40 nm
Gain tilt over half a fringe at band edge: 0.050 dB
Input power: 0.001 mW; saturation power: 10.0 mW
Saturated single-pass gain at peak: 24.844 dB
Saturated single-pass gain at trough: 24.874 dB
Ripple with signal saturation: 0.938 dB
Linewidth enhancement factor: 5.0
Round-trip phase change, peak to trough: 0.035 rad
Spontaneous-emission inversion factor: 2.0
Spontaneous emission at each end: 0.81 mW
Gain compression by it (first order): 0.69 dB
Ripple after that compression, same R: 0.853 dB
```
